\section*{An oxygen local mode at the edge of a three-phonon density}

A local vibration of interstitial oxygen in silicon can lose one quantum by creating $N$ phonons whose frequencies add up to its own. This guide builds a small model in which $^{17}$O decays into three phonons and $^{16}$O needs four. Cover the text below each \textbf{Predict} and answer before reading on.

Equations use angular frequencies. Numerical frequencies are given as $\omega/(2\pi c)$ in cm$^{-1}$, and all frequencies are taken as independent of temperature. $T_1$ is the relaxation time of the mean number of local quanta.

\subsection*{Step 1. Place the two isotopes}

Give the $^{16}$O mode an assumed frequency of 1140 cm$^{-1}$. For the isotope shift, assume a free linear Si--O--Si unit with equal springs $K$ between neighbours. The masses are $m=$ 16 or 17 amu for oxygen and $M_{\mathrm{Si}}=$ 28 amu for each silicon atom.

\textbf{Predict.} Does the frequency scale as $m^{-1/2}$?

It does not, because the silicon atoms move too. In the antisymmetric stretch the outer atoms move together against the oxygen, and Newton's equations give
\begin{equation}
\omega^2=K\left(\frac{2}{m}+\frac{1}{M_{\mathrm{Si}}}\right).
\end{equation}
With the same $K$ for both isotopes, the $^{17}$O mode lies at 1113.6 cm$^{-1}$.

\subsection*{Step 2. Choose the accepting modes}

The model has three kinds of accepting mode:
\begin{itemize}
\item two sharp modes $b_1,b_2$ of frequency $\Omega$, set to the compiled transverse-optical frequency of silicon, 517 cm$^{-1}$ at 300 K (Ioffe Institute);
\item a band of $N_b$ modes $c_k$, with frequencies $\nu_k$ evenly spread from an assumed lower edge $\nu_a$ of 50 cm$^{-1}$ over an assumed width $W$ of 40 cm$^{-1}$;
\item sharp soft modes $s_1,s_2,\ldots$, whose frequency is assumed equal to $W$.
\end{itemize}
The local mode is a harmonic oscillator with lowering operator $a$. The coupling of order $N\ge 3$ is
\begin{equation}
\frac{V_N}{\hbar}=\frac{g_N}{\sqrt{N_b}}\sum_k
\left(a^\dagger b_1b_2s_1\cdots s_{N-3}c_k+\mathrm{h.c.}\right),
\qquad g_N=g_3\lambda^{N-3}.
\end{equation}
For $N=3$ there is no soft-mode factor. Each further phonon multiplies the coupling by an assumed $\lambda=$ 0.2. The assumed $g_3$ is 1 cm$^{-1}$.

\textbf{Predict.} Can two of these phonons carry away the local quantum?

The highest accepting frequency is $\Omega$, so two phonons carry at most 1034 cm$^{-1}$. Both isotopes lie above this value, and at least three phonons are needed.

\subsection*{Step 3. Find the edge}

Energy conservation fixes the frequency of the band phonon:
\begin{equation}
\nu=\omega-2\Omega-(N-3)W .
\end{equation}
Order $N$ is open when $\nu_a\le\nu<\nu_a+W$. The three-phonon density therefore runs from 1084 to 1124 cm$^{-1}$.

\textbf{Predict.} On which side of the upper edge does each isotope lie?

For $^{17}$O the band phonon needs 79.6 cm$^{-1}$, which is inside the band. For $^{16}$O a three-phonon decay would need 106.0 cm$^{-1}$, which is above it. Adding one soft phonon lowers the demand to 66.0 cm$^{-1}$, and the channel opens at $N=4$.

The soft frequency equals the band width, so the windows of successive orders join without overlap. For every $\omega\ge 2\Omega+\nu_a$ one order is open:
\begin{equation}
N=3+\left\lfloor\frac{\omega-2\Omega-\nu_a}{W}\right\rfloor .
\end{equation}

\subsection*{Step 4. Calculate the rate at zero temperature}

Use Fermi's golden rule to lowest order in $V_N$. Its premises here are a dense band ($N_b\to\infty$) and a rate small compared with the angular-frequency distance to the nearest band edge. One local quantum and empty accepting modes give
\begin{equation}
\Gamma_N\equiv\frac{1}{T_1(0)}
=2\pi\sum_k\frac{g_N^2}{N_b}\,\delta(\nu-\nu_k)
=\frac{2\pi g_N^2}{W}
\end{equation}
inside the window, and zero outside it. The factor $1/N_b$ cancels the number of band modes, leaving the normalized density $1/W$.

\textbf{Predict.} By what factor does $T_1(0)$ change when the isotope crosses the edge from $N=3$ to $N=4$?

The density on both steps is $1/W$, so the couplings alone decide:
\begin{equation}
T_1^{(N)}(0)=T_1^{(3)}(0)\,\lambda^{-2(N-3)}
=T_1^{(3)}(0)\,e^{2(N-3)\ln(1/\lambda)} .
\end{equation}
This is the frequency-gap law of the model. Raising $\omega$ by $W$ adds one phonon and multiplies the lifetime by $\lambda^{-2}=$ 25.0. The zero-temperature lifetimes are 33.8 ps for $^{17}$O and 845 ps for $^{16}$O.

\subsection*{Step 5. Warm the accepting modes}

Now hold every accepting mode in thermal equilibrium at temperature $T$, with mean occupation
\begin{equation}
n_i=\frac{1}{e^{x_i}-1},\qquad x_i=\frac{\hbar\omega_i}{kT}.
\end{equation}
Assume also that the modes return to equilibrium between successive jumps. The $\omega_i$ are the $N$ frequencies of the open channel.

Creating a phonon in mode $i$ brings a factor $n_i+1$, and absorbing one brings $n_i$. Define
\begin{equation}
D=\prod_{i=1}^N(n_i+1),\qquad U=\prod_{i=1}^N n_i .
\end{equation}
The harmonic local mode with $m$ quanta steps down at rate $m\Gamma_ND$ and up at rate $(m+1)\Gamma_NU$.

\textbf{Predict.} Does the relaxation rate contain $D$, $D+U$ or $D-U$?

Average the two steps over the distribution of $m$:
\begin{equation}
\frac{d\langle m\rangle}{dt}
=\Gamma_N\left[(\langle m\rangle+1)U-\langle m\rangle D\right]
=\Gamma_NU-\Gamma_N(D-U)\langle m\rangle .
\end{equation}
The coefficient of $-\langle m\rangle$ is the relaxation rate:
\begin{equation}
\frac{1}{T_1(T)}=\frac{1}{T_1(0)}
\left[\prod_i(n_i+1)-\prod_i n_i\right].
\end{equation}
The minus sign comes from the harmonic ladder, where the upward rate grows with $m$. If the ladder were cut to its two lowest levels, the excited population $P$ would obey $\dot P=\Gamma_N[U(1-P)-DP]$, and its relaxation rate would be $\Gamma_N(D+U)$.

\subsection*{Step 6. Close the formula}

\textbf{Predict.} What does $\sum_i\omega_i=\omega$ do to the difference of products?

Write $n_i+1=e^{x_i}n_i$. The exponentials multiply to $e^x$, where $x=\hbar\omega/kT$, so $D=e^xU$ and
\begin{equation}
\frac{T_1(0)}{T_1(T)}
=\frac{e^{\hbar\omega/kT}-1}
{\prod_{i=1}^N\left(e^{\hbar\omega_i/kT}-1\right)} .
\end{equation}
For $^{17}$O the product contains $\Omega$ twice and the band phonon. For $^{16}$O it also contains the soft phonon, and its band phonon has the other frequency found in Step 3. The model gives these lifetimes:

\begin{center}
\begin{tabular}{lcc}
Temperature & $^{17}$O, $N=3$ & $^{16}$O, $N=4$\\
\hline
0 K & 33.8 ps & 845 ps\\
100 K & 23.0 ps & 226 ps\\
300 K & 9.05 ps & 33.7 ps
\end{tabular}
\end{center}

The ratio of the two lifetimes falls from 25.0 at zero temperature to 3.73 at 300 K. The four-phonon channel gains more from thermal occupation here, although its coupling is weaker. At 300 K both relaxation rates remain below a tenth of the angular-frequency distance to the nearest band edge, in line with the premise of Step 4.

\subsection*{Step 7. Read off the high-temperature power}

\textbf{Predict.} Each occupation grows as $T$ when $kT\gg\hbar\omega_i$. Is the rate then proportional to $T^N$?

The leading terms of $D$ and $U$ are both proportional to $T^N$, and they cancel. For $kT\gg\hbar\omega$, expanding the exponentials gives
\begin{equation}
\frac{1}{T_1(T)}\longrightarrow
\frac{1}{T_1(0)}\,
\frac{\hbar\omega}{\prod_i\hbar\omega_i}\,(kT)^{N-1}.
\end{equation}
The powers are $T^2$ for $^{17}$O and $T^3$ for $^{16}$O.

To see how close the model is to this limit, differentiate the logarithm of the closed formula:
\begin{equation}
p(T)\equiv\frac{d\ln(1/T_1)}{d\ln T}
=\sum_{i=1}^N\frac{x_i}{e^{x_i}-1}-\frac{x}{e^x-1}.
\end{equation}
Each fraction tends to 1 as $T\to\infty$, so $p\to N-1$. At 300 K the local exponents are 1.25 for $^{17}$O and 2.19 for $^{16}$O, both below their limits. The two phonons at $\Omega$ are still weakly excited: each has a mean occupation of 0.0914.

\subsection*{Step 8. Compare with the general statement}

\textbf{Temperature law.} The model has one set of accepting frequencies for each isotope, so one thermal factor multiplies the whole rate. With several sets $\alpha$, each conserving energy, the golden-rule rates add:
\begin{equation}
\frac{1}{T_1(T)}=\sum_\alpha\Gamma_\alpha
\left[\prod_{i\in\alpha}(n_i+1)-\prod_{i\in\alpha}n_i\right].
\end{equation}
The single-factor law holds for each set separately. If every set has the same order $N$, the sum also grows as $T^{N-1}$ at high temperature.

\textbf{Gap law.} Let $D_N(\omega)$ be the normalized density of $N$-phonon frequency sums, and let all final states of order $N$ share the coupling $g_N$. Then
\begin{equation}
\frac{1}{T_1(0)}=2\pi g_N^2D_N(\omega).
\end{equation}

\textbf{Predict.} What spoils the strict exponential when $D_N$ is not the same on each step?

If $g_{N+1}=\lambda g_N$, one more phonon changes $\ln T_1(0)$ by
\begin{equation}
2\ln\frac{1}{\lambda}+\ln\frac{D_N}{D_{N+1}},
\end{equation}
with each density taken at the frequency of its own local mode. The growth is roughly exponential when the second term is small compared with the first. In the model $D_N=D_{N+1}=1/W$, the second term vanishes, and the growth is strictly exponential.

\textbf{Two phonons.} For $N=2$ and constant coupling, the zero-temperature rate follows $D_2(\omega)$. Take two independent flat bands, each of width $W$, and let $z=(\omega-\omega_0)/W$, where $\omega_0$ is the sum of their lower edges. Convolution gives
\begin{equation}
D_2(\omega)=\frac{1-|z-1|}{W},\qquad 0\le z\le 2,
\end{equation}
and zero elsewhere. The rate rises linearly from the lower edge, peaks at $z=1$ and falls linearly to zero at the upper edge. At finite temperature each pair carries the weight
\begin{equation}
(n_1+1)(n_2+1)-n_1n_2=n_1+n_2+1,
\end{equation}
so the rate then follows the two-phonon density weighted by this factor.